**Double exchange in a two-site mixed-valence dimer**

For strong Hund coupling, the levels of total spin S are E = −Js/2 ± t(S+1/2)/(2s+1), where s is the core spin on each site, t the hopping and J the Hund coupling. The program asserts this law by projecting the hopping on high-spin ions in the full product basis, for s from 1/2 to 2. It also asserts the closed formula for finite J against full diagonalization, the spin overlap against recoupling coefficients, the parity of the lower states, the classical limit and the core-exchange shift. The strong-Hund lattice minima are compared with numerical minimization. For s = 3/2, t = 0.3 eV and J = 1 eV, the ideal lower levels are 75 meV apart. With finite Hund coupling, core exchange, a second orbital and a quantized vibration together, the gap from S = 7/2 to S = 5/2 falls to 42 meV. The ground state keeps S = 7/2 for these model parameters, and its spin holds 83% of the population at 300 K.

## Check in Python

```python
"""Double exchange in a two-site mixed-valence dimer.

Result under test: for strong Hund coupling the levels of total spin S are
    E = -J s/2 +- t c,   c = (S + 1/2)/(2 s + 1),   S = 1/2 ... 2s + 1/2.
Symbols: s core spin on each site, t hopping, J Hund coupling in
-J S_i.sigma (sigma = spin 1/2 of the mobile electron), K core-core exchange
in +K S1.S2, lam lattice reorganization energy, x antisymmetric lattice
coordinate (x = +-1 at the minima without hopping).
Product basis order: electron orbital, core spin 1, core spin 2, electron spin.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from sympy import Rational
from sympy.physics.wigner import wigner_6j

TAU_X = np.array([[0.0, 1.0], [1.0, 0.0]])
TAU_Z = np.diag([1.0, -1.0])
SITE = [np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]


def spin_matrices(s):
    m = s - np.arange(int(round(2 * s + 1)))
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def dot(a, b):
    return a[0] @ b[0] + 0.5 * (a[1] @ b[1].T + a[1].T @ b[1])


def total_spins(s):
    return np.arange(0.5, 2 * s + 0.75, 1.0)


class SpinSpace:
    """Spin operators of two cores and one electron."""

    def __init__(self, s):
        d = int(round(2 * s + 1))
        one, two = np.eye(d), np.eye(2)
        core, elec = spin_matrices(s), spin_matrices(0.5)
        s1 = [np.kron(np.kron(o, one), two) for o in core]
        s2 = [np.kron(np.kron(one, o), two) for o in core]
        se = [np.kron(np.kron(one, one), o) for o in elec]
        tot = [a + b + c for a, b, c in zip(s1, s2, se)]
        self.s, self.dim = s, 2 * d * d
        self.hund = [dot(s1, se), dot(s2, se)]
        self.core = dot(s1, s2)
        self.total_sq, self.total_z = dot(tot, tot), np.diag(tot[0])
        order = np.arange(self.dim).reshape(d, d, 2).transpose(1, 0, 2)
        self.swap = np.eye(self.dim)[order.ravel()]

    def multiplets(self, S):
        """Orthonormal states of total spin S with projection M = S."""
        idx = np.where(np.isclose(self.total_z, S))[0]
        w, v = np.linalg.eigh(self.total_sq[np.ix_(idx, idx)])
        keep = v[:, np.isclose(w, S * (S + 1))]
        out = np.zeros((self.dim, keep.shape[1]))
        out[idx] = keep
        return out

    def high_spin_states(self, S):
        """On-site high-spin state for the electron on site 1 and on site 2."""
        v = self.multiplets(S)
        return [v @ np.linalg.eigh(v.T @ h @ v)[1][:, -1] for h in self.hund]


def dimer_hamiltonian(space, t, J):
    h = -t * np.kron(TAU_X, np.eye(space.dim))
    for site, hund in zip(SITE, space.hund):
        h -= J * np.kron(site, hund)
    return h


def factor(s, S):
    return (S + 0.5) / (2 * s + 1)


def core_exchange_factor(s, S):
    bracket = S * (S + 1) - (s + 0.5) * (s + 1.5) - s * (s + 1)
    return 2 * s / (2 * s + 1) * bracket / 2


# ---------- general tests ----------
err_full = err_proj = err_overlap = err_parity = err_core = 0.0
for s in (0.5, 1.0, 1.5, 2.0):
    space = SpinSpace(s)

    # All levels at arbitrary Hund coupling, including the opposite sign.
    for J in (3.0, 0.7, -0.7):
        numeric = np.linalg.eigvalsh(dimer_hamiltonian(space, 1.0, J))
        delta, formula = J * (2 * s + 1) / 4, []
        for S in total_spins(s):
            c = factor(s, S)
            if S > 2 * s:
                levels = [-J * s / 2 - 1.0, -J * s / 2 + 1.0]
            else:
                levels = [J / 4 + q * np.sqrt(delta**2 + 1 + 2 * p * delta * c)
                          for q in (-1, 1) for p in (-1, 1)]
            formula += levels * int(round(2 * S + 1))
        err_full = max(err_full, np.abs(numeric - np.sort(formula)).max())

    # Hopping projected on the on-site high-spin states, in the full space.
    high = []
    for hund in space.hund:
        w, v = np.linalg.eigh(hund)
        high.append(v[:, np.isclose(w, s / 2)])
    g = high[0].T @ high[1]
    zero = np.zeros_like(g)
    numeric = np.linalg.eigvalsh(np.block([[zero, -g], [-g.T, zero]]))
    formula = [sign * factor(s, S) for S in total_spins(s)
               for sign in (-1, 1) for _ in range(int(round(2 * S + 1)))]
    err_proj = max(err_proj, np.abs(numeric - np.sort(formula)).max())

    for S in total_spins(s):
        c = factor(s, S)
        u1, u2 = space.high_spin_states(S)
        rs, rS = Rational(int(2 * s), 2), Rational(int(2 * S), 2)
        rj = rs + Rational(1, 2)
        recoupling = abs(float((2 * rj + 1) * wigner_6j(
            rs, Rational(1, 2), rj, rs, rS, rj)))
        err_overlap = max(err_overlap, abs(abs(u1 @ u2) - c),
                          abs(recoupling - c))
        err_core = max(err_core, abs(u1 @ space.core @ u1
                                     - core_exchange_factor(s, S)))

        # Parity of the lowest state under exchange of the two sites.
        v = space.multiplets(S)
        lift = np.kron(np.eye(2), v)
        block = lift.T @ dimer_hamiltonian(space, 1.0, 5.0) @ lift
        ground = np.linalg.eigh(block)[1][:, 0]
        exchange = np.kron(TAU_X, v.T @ space.swap @ v)
        parity = (-1) ** int(round(2 * s - S + 0.5))
        err_parity = max(err_parity, abs(ground @ exchange @ ground - parity))

        # Leading correction to the strong-Hund limit.
        J = 200.0
        delta = J * (2 * s + 1) / 4
        block = lift.T @ dimer_hamiltonian(space, 1.0, J) @ lift
        low = np.linalg.eigvalsh(block)[0] + J * s / 2
        predicted = -c - (1 - c * c) / (2 * delta)
        assert abs(low - predicted) < 1 / delta**2

assert err_full < 1e-10
assert err_proj < 1e-10
assert err_overlap < 1e-10
assert err_parity < 1e-10
assert err_core < 1e-10

# Classical limit: overlap of spinors aligned with two core directions.
err_classical, s_large = 0.0, 500
for theta in (0.4, 1.3, 2.4):
    aligned = []
    for angle in (0.0, theta):
        direction = np.cos(angle) * TAU_Z + np.sin(angle) * TAU_X
        aligned.append(np.linalg.eigh(direction)[1][:, -1])
    # Length of the sum of two classical core vectors at this angle.
    length = s_large * np.hypot(1 + np.cos(theta), np.sin(theta))
    S = round(length) + 0.5
    err_classical = max(err_classical, abs(abs(aligned[0] @ aligned[1])
                                           - factor(s_large, S)))
assert err_classical < 2 / s_large

# ---------- worked example (energies in eV) ----------
s, t, J, K, lam = 1.5, 0.3, 1.0, 0.005, 0.5
quantum, gap2, cross, temperature = 0.05, 1.0, 0.1, 300.0
kT = constants.k * temperature / constants.e
space = SpinSpace(s)
spins = total_spins(s)


def electronic(S, t, J, K, cross):
    """Two orbitals per site; zero of energy at the isolated Hund level."""
    v = space.multiplets(S)
    k = v.shape[1]
    hop = np.kron(TAU_X, -t * SITE[0] - cross * TAU_X)
    orbital = hop + np.kron(np.eye(2), gap2 * SITE[1])
    h = np.kron(orbital, np.eye(k)) + J * s / 2 * np.eye(4 * k)
    for site, hund in zip(SITE, space.hund):
        h -= J * np.kron(np.kron(site, np.eye(2)), v.T @ hund @ v)
    h += K * np.kron(np.eye(4), v.T @ space.core @ v)
    return h, np.kron(TAU_Z, np.eye(2 * k))


def lowest(S, t, J, K, cross):
    return np.linalg.eigvalsh(electronic(S, t, J, K, cross)[0])[0]


def relax(h, site_difference):
    """Lowest adiabatic energy and its lattice coordinate."""
    def energy(x):
        m = h - lam * x / 2 * site_difference
        return lam * x * x / 4 + np.linalg.eigvalsh(m)[0]
    r = minimize_scalar(energy, bounds=(0.0, 1.5), method="bounded",
                        options={"xatol": 1e-8})
    return r.fun, r.x


def vibronic_levels(S, t, J, K, cross, n):
    """Electronic states coupled to n states of one quantized vibration."""
    h, site_difference = electronic(S, t, J, K, cross)
    q = np.diag(np.sqrt(np.arange(1, n) / 2), 1)
    q = q + q.T
    full = np.kron(h, np.eye(n))
    full += np.kron(np.eye(len(h)), np.diag(quantum * (np.arange(n) + 0.5)))
    full -= np.sqrt(lam * quantum / 2) * np.kron(site_difference, q)
    return np.linalg.eigvalsh(full)


# Without hopping the vibration is a displaced oscillator.
displaced = vibronic_levels(2.5, 0.0, J, 0.0, 0.0, 40)[0]
assert abs(displaced - (-lam / 4 + quantum / 2)) < 1e-8

print(f"core spin s = {s}, hopping t = {t} eV, Hund J = {J} eV")
print(f"Hund splitting of one site = {J * (2 * s + 1) / 2:.3f} eV")
print(f"core exchange K = {1e3 * K:.1f} meV, lattice lam = {lam} eV")
print(f"vibrational quantum = {1e3 * quantum:.1f} meV")
print(f"second orbital at {gap2} eV, cross hopping {cross} eV")
print(f"temperature = {temperature:.0f} K, kT = {1e3 * kT:.2f} meV")

print("ideal levels: S, factor c, lower, upper (meV)")
ideal = {}
for S in spins:
    u1, u2 = space.high_spin_states(S)
    b = t * abs(u1 @ u2)
    ideal[S] = np.linalg.eigvalsh(-b * TAU_X)
    print(f"  {S:.1f}  {b / t:.4f}  {1e3 * ideal[S][0]:8.2f}"
          f"  {1e3 * ideal[S][1]:8.2f}")
top = spins[-1]
split = ideal[top][1] - ideal[top][0]
wavelength = constants.h * constants.c / (split * constants.e) * 1e9
step = ideal[top - 1][0] - ideal[top][0]
print(f"top-spin separation 2t = {split:.3f} eV = {wavelength:.0f} nm")
print(f"ideal spin step = {1e3 * step:.2f} meV"
      f" = {step * constants.e / constants.k:.0f} K")

print("shifts of lower level (meV): S, finite J, K, 2nd orbital, lattice")
for S in spins:
    base = lowest(S, t, J, 0.0, 0.0)
    h, site_difference = electronic(S, t, J, 0.0, 0.0)
    shifts = [base - ideal[S][0], lowest(S, t, J, K, 0.0) - base,
              lowest(S, t, J, 0.0, cross) - base,
              relax(h, site_difference)[0] - base]
    print(f"  {S:.1f} " + " ".join(f"{1e3 * d + 0.0:8.2f}" for d in shifts))

print("strong-Hund lattice minimum: S, 2tc (eV), x, energy (meV)")
for S in spins:
    u1, u2 = space.high_spin_states(S)
    energy, x = relax(-t * abs(u1 @ u2) * TAU_X, TAU_Z)
    b = t * factor(s, S)
    if 2 * b < lam:
        expected = -lam / 4 - b * b / lam
        x_expected = np.sqrt(1 - 4 * b * b / lam**2)
    else:
        expected, x_expected = -b, 0.0
    assert abs(energy - expected) < 1e-9
    assert abs(x - x_expected) < 1e-4
    print(f"  {S:.1f}  {2 * b:.3f}  {x:.3f}  {1e3 * energy:8.2f}")


def crossing(J):
    def difference(K):
        return lowest(top, t, J, K, 0.0) - lowest(top - 1, t, J, K, 0.0)
    return brentq(difference, 0.0, 0.1, xtol=1e-12)


K_limit = t / (s * (4 * s + 1))
# The remaining difference falls as t/J, here a few parts in 1e5.
assert abs(crossing(1e4) / K_limit - 1) < 1e-3
print(f"K that ends top-spin ground state, strong Hund = "
      f"{1e3 * K_limit:.2f} meV")
print(f"same K at the example's J = {1e3 * crossing(J):.2f} meV")

levels = {S: vibronic_levels(S, t, J, K, cross, 40) for S in spins}
smaller = {S: vibronic_levels(S, t, J, K, cross, 30)[0] for S in spins}
change = max(abs(levels[S][0] - smaller[S]) for S in spins)
assert change < 1e-6
ground_energy = min(levels[S][0] for S in spins)
ground_spin = min(spins, key=lambda S: levels[S][0])


def populations(spectrum):
    zero = min(e.min() for e in spectrum.values())
    weight = {S: (2 * S + 1) * np.exp(-(e - zero) / kT).sum()
              for S, e in spectrum.items()}
    total = sum(weight.values())
    return {S: w / total for S, w in weight.items()}


pop_ideal, pop_all = populations(ideal), populations(levels)
print("all effects, quantized vibration; gaps above the lowest level")
print("S, ideal gap, full gap (meV), ideal and full population (%)")
for S in spins:
    gap_ideal = ideal[S][0] - ideal[top][0]
    gap_full = levels[S][0] - ground_energy
    print(f"  {S:.1f} {1e3 * gap_ideal:8.2f} {1e3 * gap_full:8.2f}"
          f" {100 * pop_ideal[S]:7.2f} {100 * pop_all[S]:7.2f}")
print(f"ground spin with all effects = {ground_spin:.1f}")
print(f"shift from 30 to 40 vibrational states = {1e3 * change:.1e} meV")
print(f"largest error, full spectrum test = {err_full:.1e} (units of t)")
print(f"largest error, projected hopping test = {err_proj:.1e} (units of t)")
print("finished without a failed check")
```

It prints:

```
core spin s = 1.5, hopping t = 0.3 eV, Hund J = 1.0 eV
Hund splitting of one site = 2.000 eV
core exchange K = 5.0 meV, lattice lam = 0.5 eV
vibrational quantum = 50.0 meV
second orbital at 1.0 eV, cross hopping 0.1 eV
temperature = 300 K, kT = 25.85 meV
ideal levels: S, factor c, lower, upper (meV)
  0.5  0.2500    -75.00     75.00
  1.5  0.5000   -150.00    150.00
  2.5  0.7500   -225.00    225.00
  3.5  1.0000   -300.00    300.00
top-spin separation 2t = 0.600 eV = 2066 nm
ideal spin step = 75.00 meV = 870 K
shifts of lower level (meV): S, finite J, K, 2nd orbital, lattice
  0.5   -38.55   -17.49    -4.02   -56.09
  1.5   -28.98   -12.15    -5.01   -17.79
  2.5   -15.97    -2.60    -6.25    -0.95
  3.5     0.00    11.25    -7.65     0.00
strong-Hund lattice minimum: S, 2tc (eV), x, energy (meV)
  0.5  0.150  0.954   -136.25
  1.5  0.300  0.800   -170.00
  2.5  0.450  0.436   -226.25
  3.5  0.600  0.000   -300.00
K that ends top-spin ground state, strong Hund = 28.57 meV
same K at the example's J = 21.28 meV
all effects, quantized vibration; gaps above the lowest level
S, ideal gap, full gap (meV), ideal and full population (%)
  0.5   225.00   115.54    0.00    0.37
  1.5   150.00    84.36    0.14    2.18
  2.5    75.00    41.81    3.95   14.03
  3.5     0.00     0.00   95.90   83.43
ground spin with all effects = 3.5
shift from 30 to 40 vibrational states = 5.0e-12 meV
largest error, full spectrum test = 1.5e-14 (units of t)
largest error, projected hopping test = 1.9e-15 (units of t)
finished without a failed check
```
